\section*{Thermally activated lifetime of a low-k dielectric on cooling}

\section*{The question and its data}

A low-k dielectric separates two copper lines. It fails when thermally activated bond damage has joined the lines by a conducting path. Its lifetime at the hot temperature is taken as 2.0 years. The task is to find how cooling changes this lifetime, and how far the answer can be trusted.

\begin{itemize}
\item Hot and cold dielectric temperatures: $125\,^\circ$C and $85\,^\circ$C.
\item Activation energy at the field of use: $E_a=0.70$ eV.
\item Voltage 1.0 V across a gap of 10 nm, the same at both temperatures.
\item Boltzmann constant: $k=8.6173\times10^{-5}$ eV/K.
\end{itemize}

Energies are in eV, and $T$ is absolute temperature. Subscripts $h$ and $c$ mean hot and cold. The acceleration factor is $\mathrm{AF}=t(T_c)/t(T_h)$, where $t$ is the time to a stated failure criterion. A value above one means that cooling lengthens life.

\section*{Part (a): the temperature law of one damage step}

\textbf{Question.} A bond coordinate $s$ (dimensionless) moves with strong friction in the potential
\begin{equation}
U(s)=E_a(3s^2-2s^3),
\end{equation}
starting from the well at $s=0$. The bond counts as broken at $s=b=1.5$, beyond the barrier. The friction constant $\zeta$ does not depend on temperature. Find the mean breaking time $\tau$ for $kT\ll E_a$.

\textbf{Answer.} Feed in particles at $s=0$ at a steady rate $J$ and remove them at $s=b$. Each stays for a mean time $\tau$, so the steady population is $N=J\tau$. The current at $s$ is the sum of diffusion and drift, with diffusion constant $D=kT/\zeta$:
\begin{equation}
j=-D\left(\frac{d\rho}{ds}+\frac{\rho}{kT}\frac{dU}{ds}\right)
=-D\,e^{-U/kT}\frac{d}{ds}\left(\rho\,e^{U/kT}\right).
\end{equation}
The second form follows from the product rule. To the left of the source $j=0$, because nothing leaves on that side; to the right $j=J$. Integrating from $s$ to $b$, where $\rho=0$, gives
\begin{equation}
\rho(s)\,e^{U(s)/kT}=\frac{J}{D}\int_{\max(s,0)}^{b}e^{U(y)/kT}\,dy .
\end{equation}
Multiply by $e^{-U(s)/kT}$, integrate over $s$ to obtain $N$, and exchange the order of integration. For a given $y>0$, the condition $\max(s,0)<y$ means $s<y$. Hence
\begin{equation}
\tau=\frac{N}{J}=\frac{\zeta}{kT}\int_0^b dy\,e^{U(y)/kT}\int_{-\infty}^{y}dz\,e^{-U(z)/kT}.
\label{tau}
\end{equation}
The lower limit stands for a point far up the left wall, where the integrand is negligible.

The derivatives are $U'=6E_a s(1-s)$ and $U''=6E_a(1-2s)$. The well at $s=0$ therefore has curvature $+6E_a$, and the barrier top at $s=1$ has height $E_a$ and curvature $-6E_a$. When $kT\ll E_a$, the outer integral comes mainly from $y$ near 1. For such $y$ the inner integral covers the whole well. Both become Gaussian integrals:
\begin{align}
\int dz\,e^{-U/kT}&\simeq\int_{-\infty}^{\infty}e^{-3E_a z^2/kT}dz=\sqrt{\frac{\pi kT}{3E_a}},\\
\int dy\,e^{U/kT}&\simeq e^{E_a/kT}\sqrt{\frac{\pi kT}{3E_a}} .
\end{align}
Their product contains one factor $kT$, which cancels the $1/kT$ in front:
\begin{equation}
\tau\simeq\frac{\pi\zeta}{3E_a}\,e^{E_a/kT}.
\label{arr}
\end{equation}
The breaking rate $1/\tau$ is thus a constant times $e^{-E_a/kT}$. The prefactor is constant because the friction is fixed and because both the well and the barrier top are parabolic to leading order; part (g) treats a prefactor proportional to $T$.

\section*{Part (b): from damage steps to device lifetime}

\textbf{Question.} Failure needs several damage steps with different prefactors $\nu_i$ but the same $E_a$. Show that every failure percentile is extended by the same factor on cooling, and find that factor.

\textbf{Answer.} The rates are $r_i=\nu_i e^{-E_a/kT}$, with $\nu_i$ independent of temperature. The probabilities $P_n$ of the damage states obey linear equations in which every term contains one rate:
\begin{equation}
\frac{dP_n}{dt}=e^{-E_a/kT}\sum_m M_{nm}P_m ,
\end{equation}
where the matrix $M$ is built from the $\nu_i$ alone. Define $\theta=t\,e^{-E_a/kT}$. Since $d/dt=e^{-E_a/kT}\,d/d\theta$, the exponential cancels:
\begin{equation}
\frac{dP_n}{d\theta}=\sum_m M_{nm}P_m .
\end{equation}
This equation contains no temperature. With the same undamaged start, a failed fraction $q$ is reached at the same $\theta_q$ at both temperatures, so
\begin{equation}
t_q(T)=\theta_q\,e^{E_a/kT}.
\end{equation}
In the ratio $\theta_q$ cancels:
\begin{equation}
\mathrm{AF}=\exp\left[\frac{E_a}{k}\left(\frac1{T_c}-\frac1{T_h}\right)\right]
=\exp\left[\frac{E_a(T_h-T_c)}{kT_hT_c}\right].
\label{af}
\end{equation}
The factor does not depend on $q$ or on the prefactors. It tends to 1 when $T_c\to T_h$, as it must. The limit $E_a\to0$ lies outside its range, because part (a) requires $kT\ll E_a$. The conditions are a common activation energy, prefactors independent of temperature, an unchanged field and an unchanged failure criterion. A common energy also requires that the field in the remaining gap does not rise appreciably as the damage grows; at constant voltage such a rise would lower the barrier of the later steps.

\section*{Part (c): the number}

\textbf{Question.} Show that cooling from $125\,^\circ$C to $85\,^\circ$C extends the lifetime about 9.8 times, and give the lifetime at $85\,^\circ$C.

\textbf{Answer.} The absolute temperatures are
\begin{equation}
T_h=398.15\ \mathrm{K},\qquad T_c=358.15\ \mathrm{K}.
\end{equation}
The two factors in the exponent are
\begin{equation}
\frac{E_a}{k}=8123.2\ \mathrm{K},\qquad
\frac1{T_c}-\frac1{T_h}=2.8051\times10^{-4}\ \mathrm{K}^{-1}.
\end{equation}
Therefore
\begin{equation}
\ln\mathrm{AF}=8123.2\times2.8051\times10^{-4}=2.279,\qquad
\mathrm{AF}=9.76\approx9.8 .
\end{equation}
The lifetime becomes $2.0\times9.76=19.5$ years.

The absolute temperature falls by only a tenth, but the barrier is many times the thermal energy: $E_a/kT$ rises from 20.40 to 22.68. The difference of these two numbers is the exponent.

The approximation of part (a) can be tested here. Direct numerical integration of (\ref{tau}) at both temperatures gives a ratio of 9.748, which is 0.15\% below 9.763. The cubic term of $U$ explains the sign and size of this difference. With $\epsilon=kT/E_a$ and $x$ measured from the well, $e^{-U/kT}=e^{-3x^2/\epsilon}e^{2x^3/\epsilon}$. The Gaussian has variance $\epsilon/6$, and the term linear in $x^3$ averages to zero. The next term gives the relative correction
\begin{equation}
\frac12\left\langle\frac{4x^6}{\epsilon^2}\right\rangle
=\frac{2}{\epsilon^2}\,15\left(\frac{\epsilon}{6}\right)^3=\frac{5\epsilon}{36}.
\end{equation}
Near the barrier top $U=E_a(1-3x^2-2x^3)$, which gives the same correction, so $\tau$ is multiplied by $1+5\epsilon/18$. Cooling lowers $\epsilon$ from 0.0490 to 0.0441 and hence lowers AF by about $(5/18)\times0.0049=0.14\%$.

\section*{Part (d): temperature scale, rules of thumb and sensitivity}

\textbf{Question.} (i) What happens if Celsius values are put into the reciprocals? (ii) Is the extension per 10 K constant, and what would a rule of doubling per 10 K predict? (iii) How does an error of 0.05 eV in $E_a$ affect AF?

\textbf{Answer.} (i) The exponent would be $8123.2\,(1/85-1/125)=30.6$ and the ratio $1.9\times10^{13}$. A temperature difference is the same in kelvin and in degrees Celsius, but a difference of reciprocals is not. The Boltzmann factor requires absolute temperature.

(ii) Differentiating $\ln t=\text{const}+E_a/kT$ gives
\begin{equation}
\frac{d\ln t}{dT}=-\frac{E_a}{kT^2}.
\end{equation}
The minus sign says that heating shortens life, and the factor $1/T^2$ says that each kelvin counts for more at lower temperature. From (\ref{af}), cooling from 125 to $115\,^\circ$C gives a factor 1.69, and cooling from 95 to $85\,^\circ$C gives 1.85. Doubling per 10 K would predict $2^4=16$ over the 40 K interval. To obtain 16, the energy would have to be
\begin{equation}
E_a=0.70\ \mathrm{eV}\times\frac{\ln16}{2.279}=0.85\ \mathrm{eV}.
\end{equation}

(iii) Since $\ln\mathrm{AF}$ is proportional to $E_a$, it changes by $2.279/0.70=3.26$ per eV. An error of $+0.05$ eV multiplies AF by $e^{0.163}=1.18$. The results are 8.30 for 0.65 eV and 11.49 for 0.75 eV. An energy known to 0.05 eV therefore supports the statement ``about ten times'', but not the second digit of 9.8.

\section*{Part (e): two activation energies}

\textbf{Question.} Four steps occur in sequence, with rates 1, 2, 3 and 4 per year at $125\,^\circ$C. The first has activation energy 0.35 eV, the others 0.70 eV. Find the extension of the earliest failures and of the mean lifetime. Does a single AF still exist?

\textbf{Answer.} Let the rates be $r_1,\dots,r_4$. At short times the undamaged state has probability near 1. Integrating step by step gives probabilities $r_1t$, $r_1r_2t^2/2$, $r_1r_2r_3t^3/6$ and finally the failed fraction
\begin{equation}
q\simeq\frac{r_1r_2r_3r_4\,t^4}{24}.
\end{equation}
At fixed $q$, the time varies as $(r_1r_2r_3r_4)^{-1/4}$. Cooling divides the first rate by $e^{2.279/2}=3.12$ and each of the others by 9.76. The early extension is the geometric mean of the four factors:
\begin{equation}
\left(3.12\times9.76^3\right)^{1/4}=7.34 .
\end{equation}
The mean lifetime is the sum of the mean waiting times $1/r_i$. At the hot temperature it is $1+\tfrac12+\tfrac13+\tfrac14=2.083$ years. After cooling it is
\begin{equation}
3.12\times1+9.76\times1.083=13.70\ \text{years},
\end{equation}
so the mean is extended by 6.58. The low-energy step is also the slowest when hot. It supplies almost half of the hot mean time, and this part grows by only 3.12.

There is no single AF. Numerical solution of the chain gives an extension of 7.31 at a failed fraction of $10^{-4}$ and 6.78 at the median. With all four energies equal to 0.70 eV, the same calculation gives 9.763 at both fractions, in agreement with part (b).

\section*{Part (f): the field at which the energy is measured}

\textbf{Question.} A field $F$ adds $-pFs$ to the potential, with $p=0.10$ eV per MV/cm, and the zero-field barrier is $H_0=0.80$ eV. Find the barrier as a function of $F$. What AF results if the activation energy is taken from a test at 3.0 MV/cm?

\textbf{Answer.} The field of use is $1.0\ \mathrm{V}/10\ \mathrm{nm}=0.10$ V/nm $=1.0$ MV/cm. The potential is now $U=H_0(3s^2-2s^3)-pFs$, with slope
\begin{equation}
U'=6H_0s(1-s)-pF=6H_0(s-s_-)(s_+-s).
\end{equation}
Its zeros, the well and the barrier top, are
\begin{equation}
s_\pm=\frac{1\pm\delta}{2},\qquad \delta=\sqrt{1-\frac{2pF}{3H_0}} .
\end{equation}
The barrier is the integral of the slope from $s_-$ to $s_+$. Because $\int_{s_-}^{s_+}(s-s_-)(s_+-s)\,ds=(s_+-s_-)^3/6=\delta^3/6$,
\begin{equation}
E_a(F)=H_0\delta^3=H_0\left(1-\frac{2pF}{3H_0}\right)^{3/2}
\simeq H_0-pF+\frac{(pF)^2}{6H_0}.
\end{equation}
To first order, $E_a=H_0-pF$. This gives 0.70 eV at 1.0 MV/cm, the value used above, and 0.50 eV at 3.0 MV/cm. The lower energy gives
\begin{equation}
\mathrm{AF}=\exp\left(2.279\times\frac{0.50}{0.70}\right)=5.09,
\end{equation}
about half the value that applies at the field of use. From the same 2.0 years it would predict 10.2 years instead of 19.5. In this model the extension by cooling is smaller at high field, because less barrier is left for temperature to act on.

The quadratic term adds 0.002 eV at the lower field and 0.019 eV at the higher. It should raise the two factors by about 0.7\% and 6\%. Integration of (\ref{tau}) with the tilted potential gives 9.82 and 5.42, which are 0.5\% and 6\% above the linear results.

\section*{Part (g): neglected effects and the real case}

\textbf{Question.} Estimate the change in AF from (i) self-heating of 5 K at both temperatures, (ii) contraction of the gap at fixed voltage, with an assumed coefficient of $2\times10^{-5}$ per K, (iii) tunnelling through the barrier top, with an assumed barrier frequency $f=10$ THz, and (iv) a rate prefactor proportional to $T$. Then judge the result for a real interconnect.

\textbf{Answer.} (i) The dielectric temperatures become 403.15 K and 363.15 K. Their difference is unchanged, but the product in the denominator of (\ref{af}) grows, and AF falls to 9.20, a decrease of 6\%.

(ii) With this coefficient, cooling by 40 K narrows the gap by a fraction $8\times10^{-4}$ and raises the field by $8.0\times10^{-4}$ MV/cm. The cold lifetime is multiplied by
\begin{equation}
\exp\left(-\frac{0.10\times8.0\times10^{-4}}{0.03086}\right)=0.997,
\end{equation}
which gives $\mathrm{AF}=9.74$. This effect is negligible here. Its sign depends on the structure: where the silicon substrate fixes the line pitch, the copper lines shrink more than the pitch, and the gap can widen slightly on cooling.

(iii) Let $E$ be the energy measured from the barrier top. A parabolic barrier transmits with the standard probability $[1+e^{-2\pi E/hf}]^{-1}$, whereas a classical particle passes only if $E>0$. Averaging over the Boltzmann distribution multiplies the rate by
\begin{equation}
\kappa=\int\frac{dE}{kT}\,\frac{e^{-E/kT}}{1+e^{-2\pi E/hf}} .
\end{equation}
Numerically, $\kappa=1.063$ when hot and 1.079 when cold. Lifetime varies as $1/\kappa$, so $\mathrm{AF}=9.76\times1.063/1.079=9.62$. Tunnelling helps the cold device to fail slightly more than the hot one. This is only an estimate of size. The quantised levels of the well, omitted here, would strengthen the effect, while strong friction, as assumed in part (a), would weaken it.

(iv) If the rate is proportional to $T e^{-H/kT}$, with $H$ the bare barrier, then $t\propto e^{H/kT}/T$. For $H=0.70$ eV, AF gains a factor $T_h/T_c=1.112$ and becomes 10.85. If instead 0.70 eV is the measured slope of $\ln t$ against $1/kT$, that slope already contains the prefactor. Since $-\ln T=\ln(1/kT)+\text{const}$, the slope is $H+kT$. Taking it at $T_m=\sqrt{T_hT_c}$, so that $H=E_a-kT_m$, gives
\begin{equation}
\ln\mathrm{AF}=\frac{E_a-kT_m}{k}\left(\frac1{T_c}-\frac1{T_h}\right)+\ln\frac{T_h}{T_c}.
\end{equation}
The correction from $kT_m$ is $-(T_h-T_c)/\sqrt{T_hT_c}=-0.1059$, while the logarithm is $+0.1059$. They cancel to this accuracy, and AF remains 9.76. A quoted activation energy should therefore say which of the two it is.

The parameters lie in the rough regime of a porous organosilicate dielectric between copper lines. A gap of 10 nm is at the narrow end for such structures, and 1.0 MV/cm is a high field for continuous use. Activation energies from some tenths of an eV to about 1 eV are plausible, depending on film, field and fitted law; 0.70 eV is a choice within that range, and the linear barrier lowering is a model.

The model of part (a) illustrates the temperature law; it does not explain the length of the lifetime. A lifetime of 2.0 years with $E_a/kT=20.40$ implies a prefactor time of about 0.09 s, whereas a bond vibration takes about $10^{-13}$ s. A single bond with a barrier of 0.70 eV would therefore break in less than a millisecond. Likewise, $p=0.10$ eV per MV/cm corresponds to one elementary charge moved by 1 nm, which is several bond lengths. Both $E_a$ and $p$ must be read as effective parameters of the whole failure process. Real devices can break the assumption of one activation energy, because copper entering the dielectric, moisture and bond damage need not share a barrier. In a disordered film, bond damage alone can also have a spread of barriers, and AF then depends on the failed fraction. In the example of part (e) one step of low energy lowers the factor from 9.8 to about 7, and an energy taken at 3.0 MV/cm, as in part (f), lowers it to about 5. Both changes exceed the effects (i) to (iv). The factor 9.8, with the uncertainty from $E_a$ found in part (d), may be used for a forecast when the same mechanism, with a single activation energy, controls failure at both temperatures, the field and the failure criterion are unchanged, the energy is the slope of $\ln t$ against $1/kT$ measured at the field of use and near these temperatures, and the temperatures are those of the dielectric itself. The condition on the energy is hard to meet: at the field of use the lifetime is 2.0 years at $125\,^\circ$C and, by the same law, still about a month at $200\,^\circ$C. If the energy comes from hotter tests or higher fields instead, the extrapolation to the conditions of use adds to the uncertainty.

\section*{Computed values}
\begin{verbatim}
Boltzmann constant: 8.617333e-05 eV/K
Activation energy at use field: 0.70 eV
Hot temperature: 125 C = 398.15 K
Cold temperature: 85 C = 358.15 K
kT hot, cold: 0.034310, 0.030863 eV
Ea/k: 8123.2 K
1/T_cold - 1/T_hot: 2.80510e-04 1/K
Ea/kT hot, cold: 20.4023, 22.6809
Exponent ln AF: 2.2786
Lifetime ratio AF: 9.763
AF from diffusion over barrier: 9.748
Lifetime hot, cold: 2.0, 19.5 years
Mistaken ratio with Celsius reciprocals: 1.9e+13
Factor for cooling 95 to 85 C: 1.852
Factor for cooling 125 to 115 C: 1.692
Doubling-per-10-K estimate: 16.0
AF for Ea = 0.65 eV: 8.30
AF for Ea = 0.75 eV: 11.49
Chain rates at 125 C: [1. 2. 3. 4.] per year
Failed fractions compared: 0.0001, 0.5
Chain AF, equal energies: 9.763, 9.763
Energy of first step in mixed chain: 0.35 eV
Chain AF, mixed energies: 7.309, 6.781
Voltage and gap: 1.0 V, 10.0 nm
Use field, test field: 1.0, 3.0 MV/cm
Barrier lowering p: 0.10 eV per MV/cm
Zero-field barrier H0: 0.80 eV
Ea at test field: 0.50 eV
AF from test-field Ea: 5.09
Tilted-barrier AF, use and test field: 9.82, 5.42
AF with 5 K self-heating: 9.20
Assumed expansion coefficient: 2.0e-05 1/K
Field rise by gap contraction: 8.01e-04 MV/cm
AF with gap contraction: 9.738
Assumed barrier frequency: 10 THz
Tunnelling rate factor hot, cold: 1.0632, 1.0789
AF with tunnelling: 9.62
AF, prefactor T, Ea as bare barrier: 10.85
AF, prefactor T, Ea as plot slope: 9.763
\end{verbatim}
